**Hybrid s character in planar dimethylgallium halides**

For two equivalent orthonormal carbon hybrids at angle $\theta$, the s share is $w_C=\cos\theta/(\cos\theta-1)$, and the halogen hybrid has $w_X=1-2w_C$. At $\theta=130^\circ$ the program prints 39.13 percent for each Ga–C hybrid and 21.74 percent for the Ga–X hybrid. It asserts that the first formula agrees with a root search on hybrid overlaps integrated over the sphere, at six angles. It also asserts the share and direction of the third hybrid from a numerical null space, the angular slope from finite differences, and the four-coordinate result from an explicit orthogonal set. A Hartree–Fock calculation on planar $(\mathrm{CH_3})_2\mathrm{GaCl}$ is asserted to converge, to reproduce the electron count in the intrinsic atomic orbitals, and to give equivalent methyl groups. Its hybrid shares, 44.5 percent towards carbon and 26.2 percent towards chlorine, are printed for comparison and are not asserted to match the ideal values.

## Numerical verification

```python
"""Hybrid s character in a planar dimethylgallium halide, (CH3)2GaX.

Result under test: for orthonormal hybrids of s, px, py on gallium, with two
equivalent carbon hybrids at angle theta,
    w_C = cos(theta)/(cos(theta)-1),    w_X = 1 - 2 w_C.
w_C, w_X: s shares of the hybrids towards carbon and halogen.
theta: C-Ga-C angle; +x is its bisector; xy is the molecular plane.
A Hartree-Fock calculation on (CH3)2GaCl sizes effects outside the model.
"""
import numpy as np
from scipy.linalg import null_space
from scipy.optimize import brentq
from pyscf import gto, scf

# ---------- ideal hybrids: quadrature and linear algebra ----------
mu, mu_weight = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
MU, PHI = np.meshgrid(mu, phi, indexing="ij")
WEIGHT = np.outer(mu_weight, np.full(24, 2 * np.pi / 24))
RHO = np.sqrt(1 - MU**2)
SPHERE = np.array([RHO * np.cos(PHI), RHO * np.sin(PHI), MU])


def hybrid_on_sphere(s_share, direction):
    s_part = np.sqrt(s_share / (4 * np.pi))
    p_part = np.sqrt(3 * (1 - s_share) / (4 * np.pi))
    return s_part + p_part * np.tensordot(direction, SPHERE, axes=1)


def pair_overlap(s_share, angle):
    half = angle / 2
    first = hybrid_on_sphere(s_share, [np.cos(half), np.sin(half), 0])
    second = hybrid_on_sphere(s_share, [np.cos(half), -np.sin(half), 0])
    return np.sum(WEIGHT * first * second)


def share_from_root(angle):
    return brentq(pair_overlap, 0.0, 1.0, args=(angle,), xtol=1e-14)


def share_formula(angle):
    return np.cos(angle) / (np.cos(angle) - 1)


def angle_between(a, b):
    cosine = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
    return np.degrees(np.arccos(np.clip(cosine, -1, 1)))


for degrees in (95, 110, 120, 130, 150, 175):
    test_angle = np.radians(degrees)
    assert abs(share_from_root(test_angle) - share_formula(test_angle)) < 1e-10
# Below 90 degrees no real equivalent pair can be orthogonal.
assert min(pair_overlap(w, np.radians(80)) for w in np.linspace(0, 1, 101)) > 0.1

theta_deg = 130.0
theta = np.radians(theta_deg)
w_c = share_formula(theta)
w_x = 1 - 2 * w_c
s_coef, p_coef = np.sqrt(w_c), np.sqrt(1 - w_c)
carbon_pair = np.array([
    [s_coef, p_coef * np.cos(theta / 2), p_coef * np.sin(theta / 2)],
    [s_coef, p_coef * np.cos(theta / 2), -p_coef * np.sin(theta / 2)]])
third = null_space(carbon_pair)[:, 0]
third *= np.sign(third[0])
assert abs(third[0]**2 - w_x) < 1e-10
assert third[1] < 0 and abs(third[2]) < 1e-10
angle_cx = angle_between(carbon_pair[0, 1:], third[1:])
cos_cx = -np.sqrt(w_c * w_x / ((1 - w_c) * (1 - w_x)))
assert abs(np.degrees(np.arccos(cos_cx)) - angle_cx) < 1e-8
ratio_c = np.sum(carbon_pair[0, 1:]**2) / carbon_pair[0, 0]**2
ratio_x = np.sum(third[1:]**2) / third[0]**2
assert abs(ratio_c + 1 / np.cos(theta)) < 1e-10

slope = np.sin(theta) / (1 - np.cos(theta))**2
step = 1e-4
slope_numeric = (share_from_root(theta + step)
                 - share_from_root(theta - step)) / (2 * step)
assert abs(slope - slope_numeric) < 1e-6
slope_percent_degree = 100 * slope * np.pi / 180

# Four-coordinate gallium: split the complement into two mirror images.
in_plane = np.append(third, 0.0)
out_of_plane = np.array([0.0, 0.0, 0.0, 1.0])
bridge_1 = (in_plane + out_of_plane) / np.sqrt(2)
bridge_2 = (in_plane - out_of_plane) / np.sqrt(2)
four = np.vstack([np.column_stack([carbon_pair, np.zeros(2)]), bridge_1, bridge_2])
assert np.allclose(four @ four.T, np.eye(4), atol=1e-10)
w_bridge = (1 - 2 * w_c) / 2
assert abs(bridge_1[0]**2 - w_bridge) < 1e-10
angle_bridge = angle_between(bridge_1[1:], bridge_2[1:])
assert abs(np.cos(np.radians(angle_bridge)) + w_bridge / (1 - w_bridge)) < 1e-10

# ---------- molecular comparison: planar (CH3)2GaCl ----------
ga_c_nm, ga_cl_nm, c_h_nm, ga_c_h_deg = 0.195, 0.220, 0.109, 110.0
atoms = [("Ga", (0.0, 0.0, 0.0))]
hydrogens = []
for side in (1, -1):
    bond = np.array([np.cos(theta / 2), side * np.sin(theta / 2), 0])
    across = np.array([-np.sin(theta / 2), side * np.cos(theta / 2), 0])
    carbon = 10 * ga_c_nm * bond
    atoms.append(("C", tuple(carbon)))
    tilt = np.radians(ga_c_h_deg)
    for turn in np.radians([0, 120, 240]):
        radial = np.cos(turn) * across + np.sin(turn) * np.array([0, 0, 1])
        h_direction = -np.cos(tilt) * bond + np.sin(tilt) * radial
        hydrogens.append(("H", tuple(carbon + 10 * c_h_nm * h_direction)))
atoms.append(("Cl", (-10 * ga_cl_nm, 0.0, 0.0)))
atoms += hydrogens
mol = gto.M(atom=atoms, basis="def2-svp", unit="Angstrom", verbose=0)
mean_field = scf.RHF(mol)
mean_field.conv_tol = 1e-9
mean_field.kernel()
assert mean_field.converged

# Intrinsic atomic orbitals: free-atom shells polarized by the molecule.
minimal = {"Ga": "ano@4s3p1d", "Cl": "ano@3s2p", "C": "ano@2s1p", "H": "ano@1s"}
reference = gto.M(atom=atoms, basis=minimal, unit="Angstrom", verbose=0)
S = mol.intor("int1e_ovlp")
S_ref = reference.intor("int1e_ovlp")
S_cross = gto.intor_cross("int1e_ovlp", mol, reference)


def orthonormalize(vectors):
    values, rotation = np.linalg.eigh(vectors.T @ S @ vectors)
    assert values.min() > 1e-8
    return vectors @ (rotation / np.sqrt(values)) @ rotation.T


occupied = mean_field.mo_coeff[:, mean_field.mo_occ > 0]
projected_ref = np.linalg.solve(S, S_cross)
depolarized = orthonormalize(
    projected_ref @ np.linalg.solve(S_ref, S_cross.T @ occupied))
proj_occ = occupied @ occupied.T @ S
proj_dep = depolarized @ depolarized.T @ S
unit = np.eye(len(S))
iao = orthonormalize((proj_occ @ proj_dep
                      + (unit - proj_occ) @ (unit - proj_dep)) @ projected_ref)
occ_iao = iao.T @ S @ occupied
density = 2 * occ_iao @ occ_iao.T
assert abs(np.trace(density) - mol.nelectron) < 1e-6

labels = reference.ao_labels(fmt=None)


def gallium_index(shell, component):
    found = [i for i, lab in enumerate(labels)
             if lab[0] == 0 and lab[2] == shell and lab[3] == component]
    assert len(found) == 1
    return found[0]


sigma_set = [gallium_index("4s", ""), gallium_index("4p", "x"),
             gallium_index("4p", "y")]
pz = gallium_index("4p", "z")


def bond_hybrid(neighbour):
    partner = [i for i, lab in enumerate(labels) if lab[0] == neighbour]
    left, strengths, _ = np.linalg.svd(density[np.ix_(sigma_set, partner)])
    return left[:, 0] * np.sign(left[0, 0]), strengths[0]


hf_c1, strength_c = bond_hybrid(1)
hf_c2, strength_c2 = bond_hybrid(2)
hf_cl, strength_cl = bond_hybrid(3)
assert abs(hf_c1[0]**2 - hf_c2[0]**2) < 1e-4
assert abs(strength_c - strength_c2) < 1e-4
population = np.diag(density)

# ---------- printed results ----------
print("IDEAL PLANAR MODEL")
print(f"C-Ga-C angle: {theta_deg:.1f} degrees")
print(f"cosine of C-Ga-C angle: {np.cos(theta):.5f}")
print(f"s share per Ga-C hybrid, formula: {100*w_c:.2f} percent")
print(f"s share per Ga-C hybrid, root search: {100*share_from_root(theta):.2f} percent")
print(f"p share per Ga-C hybrid: {100*(1-w_c):.2f} percent")
print(f"s share of Ga-X hybrid, sum rule: {100*w_x:.2f} percent")
print(f"s share of Ga-X hybrid, null space: {100*third[0]**2:.2f} percent")
print(f"p share of Ga-X hybrid: {100*(1-w_x):.2f} percent")
print(f"p/s ratio, Ga-C hybrid: {ratio_c:.3f}")
print(f"p/s ratio, Ga-X hybrid: {ratio_x:.3f}")
print(f"C-Ga-X angle from hybrids: {angle_cx:.2f} degrees")
print(f"change of Ga-C s share: {slope_percent_degree:.3f} percentage points/degree")
print(f"change of Ga-X s share: {-2*slope_percent_degree:.3f} percentage points/degree")
for degrees in (120, 125, 135):
    share = share_from_root(np.radians(degrees))
    print(f"at {degrees} degrees, s shares C and X: "
          f"{100*share:.2f} and {100*(1-2*share):.2f} percent")
print("FOUR-COORDINATE CONTRAST, SAME C-Ga-C ANGLE")
print(f"s share per bridge hybrid: {100*bridge_1[0]**2:.2f} percent")
print(f"angle between bridge hybrids: {angle_bridge:.2f} degrees")
print("PLANAR (CH3)2GaCl, RHF/def2-SVP, FIXED GEOMETRY")
print(f"Ga-C, Ga-Cl, C-H lengths: {ga_c_nm:.3f}, {ga_cl_nm:.3f}, {c_h_nm:.3f} nm")
print(f"Ga-C-H angle: {ga_c_h_deg:.1f} degrees")
print(f"s share of strongest Ga-C hybrid: {100*hf_c1[0]**2:.1f} percent")
print(f"s share of strongest Ga-Cl hybrid: {100*hf_cl[0]**2:.1f} percent")
print(f"sum of the three s shares: {100*(2*hf_c1[0]**2+hf_cl[0]**2):.1f} percent")
print(f"angle between Ga-C hybrids: {angle_between(hf_c1[1:], hf_c2[1:]):.1f} degrees")
print(f"overlap of the two Ga-C hybrids: {hf_c1 @ hf_c2:.3f}")
print(f"overlap of Ga-C and Ga-Cl hybrids: {hf_c1 @ hf_cl:.3f}")
print(f"density coupling, Ga-C and Ga-Cl: {strength_c:.3f} and {strength_cl:.3f}")
print(f"Ga 4s population: {population[sigma_set[0]]:.3f} electrons")
print(f"Ga in-plane 4p population: {population[sigma_set[1:]].sum():.3f} electrons")
print(f"Ga out-of-plane 4p population: {population[pz]:.3f} electrons")
print("all assertions hold")
```

Printed output:

```
IDEAL PLANAR MODEL
C-Ga-C angle: 130.0 degrees
cosine of C-Ga-C angle: -0.64279
s share per Ga-C hybrid, formula: 39.13 percent
s share per Ga-C hybrid, root search: 39.13 percent
p share per Ga-C hybrid: 60.87 percent
s share of Ga-X hybrid, sum rule: 21.74 percent
s share of Ga-X hybrid, null space: 21.74 percent
p share of Ga-X hybrid: 78.26 percent
p/s ratio, Ga-C hybrid: 1.556
p/s ratio, Ga-X hybrid: 3.599
C-Ga-X angle from hybrids: 115.00 degrees
change of Ga-C s share: 0.495 percentage points/degree
change of Ga-X s share: -0.991 percentage points/degree
at 120 degrees, s shares C and X: 33.33 and 33.33 percent
at 125 degrees, s shares C and X: 36.45 and 27.10 percent
at 135 degrees, s shares C and X: 41.42 and 17.16 percent
FOUR-COORDINATE CONTRAST, SAME C-Ga-C ANGLE
s share per bridge hybrid: 10.87 percent
angle between bridge hybrids: 97.01 degrees
PLANAR (CH3)2GaCl, RHF/def2-SVP, FIXED GEOMETRY
Ga-C, Ga-Cl, C-H lengths: 0.195, 0.220, 0.109 nm
Ga-C-H angle: 110.0 degrees
s share of strongest Ga-C hybrid: 44.5 percent
s share of strongest Ga-Cl hybrid: 26.2 percent
sum of the three s shares: 115.3 percent
angle between Ga-C hybrids: 132.1 degrees
overlap of the two Ga-C hybrids: 0.074
overlap of Ga-C and Ga-Cl hybrids: 0.082
density coupling, Ga-C and Ga-Cl: 0.923 and 0.821
Ga 4s population: 0.916 electrons
Ga in-plane 4p population: 1.124 electrons
Ga out-of-plane 4p population: 0.146 electrons
all assertions hold
```
